# The Nevanlinna–Pick criterion and the continuation of Matsubara data

## Conventions

$\mathbb H$ is the open upper half-plane, and a star denotes complex conjugation. A *Herglotz function* $f$ is analytic in $\mathbb H$ with $\operatorname{Im}f\ge0$. A *Schur function*, or contractive function, $\theta$ is analytic in $\mathbb H$ with $|\theta|\le1$.

The data are $N$ pairwise distinct nodes $z_j\in\mathbb H$ and finite complex values $w_j$. A *solution* is a Herglotz function with $f(z_j)=w_j$ for all $j$. The *Pick matrix* is the Hermitian matrix

$$P_{jk}=\frac{w_j-w_k^*}{z_j-z_k^*}.\tag{1}$$

We write $P\succeq0$ for positive semidefinite and $P\succ0$ for positive definite. A congruence $P\to GPG^\dagger$ with invertible $G$ preserves both properties and the rank. By the maximum principle, a Schur function that reaches modulus 1 inside $\mathbb H$ is constant.

## Problem 1. From Herglotz to Schur functions

Restate the interpolation problem for Schur functions, and find the matrix that replaces $P$.

**Solution.** The diagonal elements are $P_{jj}=\operatorname{Im}w_j/\operatorname{Im}z_j$. If some $\operatorname{Im}w_j<0$, there is no solution and $P\succeq0$ fails. So take all $\operatorname{Im}w_j\ge0$ and apply the Cayley map:

$$\theta=\frac{f-i}{f+i},\qquad f=i\,\frac{1+\theta}{1-\theta},\qquad \lambda_j=\frac{w_j-i}{w_j+i}.\tag{2}$$

Since $|f+i|^2-|f-i|^2=4\operatorname{Im}f$, a Herglotz $f$ gives a Schur $\theta$. Conversely, a Schur function with $\theta(z_j)=\lambda_j\ne1$ is not the constant 1. It therefore takes the value 1 nowhere in $\mathbb H$ and gives a Herglotz $f$. The solutions of the two problems correspond one to one.

Direct subtraction gives

$$1-\lambda_j\lambda_k^*=\frac{-2i\,(w_j-w_k^*)}{(w_j+i)(w_k+i)^*}.$$

Define $K_{jk}=i/(z_j-z_k^*)$. Then

$$Q_{jk}\equiv K_{jk}\,(1-\lambda_j\lambda_k^*)=\frac{2P_{jk}}{(w_j+i)(w_k+i)^*}.\tag{3}$$

Thus $Q$ is congruent to $P$. Its diagonal is $Q_{jj}=(1-|\lambda_j|^2)/(2\operatorname{Im}z_j)$.

## Problem 2. Removing one node

Let $|\lambda_1|<1$ and all $|\lambda_j|\le1$. Find all Schur functions with $\theta(z_1)=\lambda_1$, and translate the other $N-1$ conditions.

**Solution.** Put $\gamma_1=\lambda_1$ and define

$$b_m(z)=\frac{z-z_m}{z-z_m^*},\qquad U(u)=\frac{u-\gamma_1}{1-\gamma_1^*u}.$$

The function $b_m$ maps $\mathbb H$ conformally onto the open unit disc, vanishes at $z_m$, and has modulus 1 on the real axis. The Möbius map $U$ obeys

$$1-U(u)U(v)^*=\frac{(1-|\gamma_1|^2)(1-uv^*)}{(1-\gamma_1^*u)(1-\gamma_1v^*)}.\tag{4}$$

Setting $v=u$ shows that $U$ maps the unit disc onto itself and the unit circle onto itself.

Hence $U(\theta)$ is a Schur function that vanishes at $z_1$. Schwarz's lemma, applied in the variable $b_1$, gives $|U(\theta)|\le|b_1|$. The quotient $\theta_1=U(\theta)/b_1$ has a removable singularity at $z_1$ and is again a Schur function. Solving for $\theta$:

$$\theta=\frac{\gamma_1+b_1\theta_1}{1+\gamma_1^*b_1\theta_1}.\tag{5}$$

Conversely, every Schur $\theta_1$ inserted in (5) gives a Schur $\theta$ with $\theta(z_1)=\gamma_1$. The remaining conditions become

$$\theta_1(z_j)=\lambda_j^{(1)}\equiv\frac{\lambda_j-\gamma_1}{b_1(z_j)\,(1-\gamma_1^*\lambda_j)},\qquad j=2,\dots,N.\tag{6}$$

Here $b_1(z_j)\ne0$ because the nodes are distinct. This is a problem of the same kind with one node fewer.

## Problem 3. The same step on the matrix

Under the premises of Problem 2, let $Q^{(1)}$ be the matrix (3) built from the nodes $z_2,\dots,z_N$ and the values $\lambda_j^{(1)}$. Relate it to $Q$.

**Solution.** Write $\beta_j=b_1(z_j)$. Multiplying out gives

$$1-\beta_j\beta_k^*=\frac{(z_1-z_1^*)(z_j-z_k^*)}{(z_j-z_1^*)(z_1-z_k^*)},$$

which is the statement $K_{j1}K_{1k}/K_{11}=K_{jk}(1-\beta_j\beta_k^*)$.

Put $c_j=(1-\gamma_1^*\lambda_j)/\sqrt{1-|\gamma_1|^2}$. Use (4) with $U(\lambda_j)=\beta_j\lambda_j^{(1)}$. For $j,k\ge2$,

$$Q_{jk}=c_jc_k^*K_{jk}\left(1-\beta_j\beta_k^*\lambda_j^{(1)}\lambda_k^{(1)*}\right),$$

$$\frac{Q_{j1}Q_{1k}}{Q_{11}}=c_jc_k^*K_{jk}\left(1-\beta_j\beta_k^*\right).$$

Subtract:

$$Q_{jk}-\frac{Q_{j1}Q_{1k}}{Q_{11}}=(c_j\beta_j)\,Q^{(1)}_{jk}\,(c_k\beta_k)^*.\tag{7}$$

The left side is the Schur complement of $Q_{11}$, the block left after eliminating the first row and column. That elimination is a congruence, and all $c_j\beta_j\ne0$. So $Q$ is congruent to the block-diagonal matrix with blocks $Q_{11}>0$ and $Q^{(1)}$. Therefore $Q\succeq0$ if and only if $Q^{(1)}\succeq0$, and

$$\operatorname{rank}Q=1+\operatorname{rank}Q^{(1)}.$$

## Problem 4. Existence

Prove that a solution exists if and only if $P\succeq0$.

**Solution.** By Problem 1 it suffices to prove this for Schur functions and $Q$. Use induction on $N$, with values $\lambda_j$ of any modulus. With no nodes, every Schur function is a solution and the empty matrix counts as positive. For $N\ge1$ there are three cases.

1. Some $|\lambda_j|>1$. No Schur function fits, and $Q_{jj}<0$. Both statements are false.

2. All $|\lambda_j|\le1$ and $|\lambda_1|=1$. A solution must be the constant $\lambda_1$, so one exists if and only if all $\lambda_j=\lambda_1$. On the matrix side $Q_{11}=0$, and the principal minor on the indices $1,j$ is $-|Q_{j1}|^2$. So $Q\succeq0$ forces $Q_{j1}=0$, which means $\lambda_j=\lambda_1$. Conversely, equal values of modulus 1 give $Q=0$. The two statements are equivalent.

3. All $|\lambda_j|\le1$ and $|\lambda_1|<1$. By Problem 2 the data are solvable if and only if the reduced data are. By induction this holds if and only if $Q^{(1)}\succeq0$, and by Problem 3 if and only if $Q\succeq0$.

Case 2 also shows that a nonzero $Q\succeq0$ has $|\lambda_1|<1$. The reduction can thus be repeated as long as the current matrix is nonzero. Starting from $\theta_0=\theta$ and $\lambda_j^{(0)}=\lambda_j$, this is the *Schur recursion*:

$$\gamma_m=\lambda_m^{(m-1)},\qquad \lambda_j^{(m)}=\frac{\lambda_j^{(m-1)}-\gamma_m}{b_m(z_j)\left(1-\gamma_m^*\lambda_j^{(m-1)}\right)}\quad(j>m),\tag{8}$$

$$\theta_{m-1}=\frac{\gamma_m+b_m\theta_m}{1+\gamma_m^*b_m\theta_m}.\tag{9}$$

## Problem 5. Singular Pick matrix

Let $P\succeq0$ have rank $r<N$. Show that the solution is unique and rational of degree $r$. The degree is the larger of the degrees of numerator and denominator in lowest terms.

**Solution.** Each step (8) lowers the rank and the size by one. After $r$ steps a zero matrix of size $N-r\ge1$ remains. By case 2, $\theta_r$ is a fixed constant of modulus 1. Equations (9) and (2) then determine $f$, so it is unique.

Now go back through (9). Each $\theta_m$ is rational and has modulus 1 on the real axis, so $\theta_m(z)\,\theta_m(z^*)^*=1$. It has no pole in $\mathbb H$, hence no zero in the lower half-plane. Multiplication by $b_m$, with its zero at $z_m$ and its pole at $z_m^*$, therefore cancels nothing and raises the degree by one. Möbius maps keep the degree.

After $r$ steps, $\theta$ and $f$ have degree $r$. Since $|\theta|=1$ on the real axis, $f$ is real there apart from its poles.

## Problem 6. Positive definite Pick matrix

Let $P\succ0$. Find all solutions.

**Solution.** The rank is $N$, so the recursion runs through all nodes with every $|\gamma_m|<1$. No condition is left on $\varphi\equiv\theta_N$. Möbius maps compose by matrix multiplication, so (2) and (9) give

$$f(z)=\frac{A(z)\varphi(z)+B(z)}{C(z)\varphi(z)+D(z)},\tag{10}$$

$$\begin{pmatrix}A&B\\C&D\end{pmatrix}=\begin{pmatrix}i&i\\-1&1\end{pmatrix}M_1M_2\cdots M_N,\qquad M_m=\begin{pmatrix}b_m&\gamma_m\\\gamma_m^*b_m&1\end{pmatrix}.\tag{11}$$

The determinant is

$$AD-BC=2i\prod_{m=1}^N b_m(z)\,(1-|\gamma_m|^2).\tag{12}$$

It vanishes at the nodes, where $f$ does not depend on $\varphi$, and nowhere else in $\mathbb H$. Different $\varphi$ therefore give different $f$.

**Nevanlinna–Pick theorem.** For distinct nodes in $\mathbb H$, a Herglotz function with $f(z_j)=w_j$ exists if and only if $P\succeq0$. If in addition $\det P=0$, it is unique and rational, of degree $\operatorname{rank}P$. If $P\succ0$, formula (10) maps the Schur functions $\varphi$ one to one onto the solutions.

## Problem 7. The values left open

Let $P\succ0$. Find the set of values that the solutions take at a point $z\in\mathbb H$. What happens as $z$ approaches the real axis?

**Solution.** Multiplication by $M_m$ turns a lower row $(C,D)$ into $C'=b_m(C+\gamma_m^*D)$ and $D'=\gamma_mC+D$. Hence

$$|D'|^2-|C'|^2=(1-|\gamma_m|^2)(|D|^2-|C|^2)+(1-|b_m|^2)\,|C+\gamma_m^*D|^2.\tag{13}$$

The row starts as $(-1,1)$, for which the difference is zero. In $\mathbb H$ the first step makes it positive, and later steps keep it positive. So $|D|>|C|$ in (10).

Rewrite (10) as

$$f=f_c+\frac{AD-BC}{|D|^2-|C|^2}\;\frac{D^*\varphi+C^*}{C\varphi+D}.$$

For $|D|>|C|$ the last fraction maps the closed unit disc onto itself, and constant $\varphi$ reach every point of that disc. The values $f(z)$ therefore fill the closed disc with centre and radius

$$f_c=\frac{BD^*-AC^*}{|D|^2-|C|^2},\qquad \rho=\frac{2\prod_m|b_m(z)|\,(1-|\gamma_m|^2)}{|D|^2-|C|^2}.\tag{14}$$

At a real point $x$ all $|b_m|=1$. Then (13) gives $|D|=|C|$, while (12) is nonzero. The entries of (11) are continuous up to the real axis, so $\rho\to\infty$ as $z\to x$. Moreover, the constant $\varphi=-D(x)/C(x)$ has modulus 1 and gives a solution with a pole at $x$.

## Problem 8. Polarisabilities

Use atomic units: $\hbar=e=m_e=4\pi\varepsilon_0=1$, frequencies in $E_h/\hbar$, polarisabilities in $4\pi\varepsilon_0a_0^3$. In linear response the ground-state dipole polarisability of an atom is

$$\alpha(z)=\int\frac{dS(\omega)}{\omega^2-z^2}.\tag{15}$$

The oscillator-strength distribution $dS\ge0$ has finite, nonzero total weight and lies above a positive lowest excitation frequency. The data are $\alpha_j=\alpha(i\xi_j)$ at bosonic Matsubara frequencies $\xi_j=2\pi m_jk_BT$, with integers $1\le m_1<m_2<\dots$

(a) Construct a Herglotz function from $\alpha$. (b) Find its Pick matrix and decide when it is definite. (c) Solve the criterion for two nodes.

**Solution.** (a) The imaginary part of $1/(\omega^2-z^2)$ has the sign of $\operatorname{Re}z$ in $\mathbb H$, so $\alpha$ itself is not Herglotz. Take

$$f(z)=z\,\alpha(z)=\frac12\int dS(\omega)\sum_{t=\pm\omega}\frac1{t-z}.\tag{16}$$

Each term has imaginary part $\operatorname{Im}z/|t-z|^2>0$, so $f$ is Herglotz.

(b) With $z_j=i\xi_j$ and $w_j=i\xi_j\alpha_j$, the matrix (1) is real:

$$P_{jk}=\frac{\xi_j\alpha_j+\xi_k\alpha_k}{\xi_j+\xi_k}.\tag{17}$$

A term $1/(t-z)$ contributes $1/[(t-z_j)(t-z_k^*)]$ to (1), a matrix of rank one. For any vector $u$,

$$u^\dagger Pu=\frac12\int dS(\omega)\sum_{t=\pm\omega}\left|\sum_j\frac{u_j^*}{t-z_j}\right|^2.$$

For $u\ne0$ the inner sum is a nonzero rational function of $t$ with at most $N-1$ zeros. A spectrum with infinitely many frequencies therefore gives $P\succ0$ for every $N$. A spectrum of $L$ lines gives $\operatorname{rank}P\le2L$, so $2L+1$ values determine it by Problem 5.

(c) The diagonal of (17) requires $\alpha_1,\alpha_2\ge0$, and

$$\det P=\frac{(\alpha_1-\alpha_2)(\xi_2^2\alpha_2-\xi_1^2\alpha_1)}{(\xi_1+\xi_2)^2}.$$

The two factors cannot both be negative, because $\alpha_2>\alpha_1\ge0$ implies $\xi_2^2\alpha_2>\xi_1^2\alpha_1$. The criterion is thus

$$\alpha_2\le\alpha_1,\qquad \xi_2^2\alpha_2\ge\xi_1^2\alpha_1.\tag{18}$$

## Problem 9. Matsubara data of hydrogen

Take a nonrelativistic hydrogen atom with a fixed nucleus, in its ground state and without radiative damping. The temperature serves to set the frequency grid. The Coulomb dipole matrix elements give the $1s\to np$ lines, $n\ge2$,

$$\omega_n=\frac12\left(1-\frac1{n^2}\right),\qquad S_n=\frac{2^8}{3}\,\frac{n^5}{(n^2-1)^4}\left(\frac{n-1}{n+1}\right)^{2n},$$

and the continuum, with electron wave number $k>0$,

$$\omega=\frac{1+k^2}{2},\qquad \frac{dS}{d\omega}=\frac{2^8}{3}\,\frac{e^{-(4/k)\arctan k}}{(1+k^2)^4\,(1-e^{-2\pi/k})}.$$

Let $T$ = 300 K and $m_j=j\,m_1$ for $j=1,\dots,4$, with $m_1$ = 25. Compute the data, the eigenvalues of $P$ and the Schur parameters $\gamma_m$.

**Solution.** In (15), sum the lines up to $n=50$, replace the rest of the series by an integral over $n$ from $50+\tfrac12$, and add the continuum integral. This procedure gives $\int dS$ = 1.00000 and $\alpha(0)$ = 4.50000, in agreement with the Thomas–Reiche–Kuhn sum 1 and the static polarisability $9/2$.

On the imaginary axis all quantities in (8) are real:

$$\lambda_j=\frac{\xi_j\alpha_j-1}{\xi_j\alpha_j+1},\qquad b_m(i\xi_j)=\frac{\xi_j-\xi_m}{\xi_j+\xi_m}.$$

| $j$ | $\xi_j$ | $\alpha_j$ | $\lambda_j$ | $\gamma_j$ |
|---|---|---|---|---|
| 1 | 0.14923 | 3.9823 | -0.25448 | -0.2545 |
| 2 | 0.29846 | 2.9883 | -0.05713 | 0.6008 |
| 3 | 0.44770 | 2.1396 | -0.02150 | -0.9204 |
| 4 | 0.59693 | 1.5484 | -0.03935 | 0.2436 |

All results below use the unrounded values. The eigenvalues of (17) are 10.1, 0.540, 0.00276 and 3.19 × 10⁻⁵. They are positive and all $|\gamma_m|<1$, as Problem 8(b) requires for a spectrum with a continuum. The data have infinitely many Herglotz continuations.

## Problem 10. Tolerance of one datum

Keep $\alpha_1,\alpha_2,\alpha_3$ of hydrogen. (a) Which real values of $\alpha_4$ admit a solution? (b) Find the solution at the upper limit. (c) Test the data after multiplying the hydrogen value of $\alpha_4$ by 1.02.

**Solution.** (a) Use (10) for the first three nodes, at $z=i\xi_4$. The upper row of (11) is imaginary and the lower row is real. The disc (14) therefore cuts the imaginary axis in a segment whose ends belong to $\varphi=\pm1$:

$$\alpha_\pm=\frac1{i\xi_4}\,\frac{B\pm A}{D\pm C}.$$

The admissible interval runs from $\alpha_-$ = 1.5329 to $\alpha_+$ = 1.5606. Its ends lie 1.0 % below and 0.79 % above the hydrogen value. In its interior $|\gamma_4|<1$ and $P\succ0$. At the ends $\gamma_4=\pm1$ and $P$ has rank 3.

(b) By Problem 5 the solution at an end has degree 3. Try

$$f(z)=z\left(a+\frac{g}{\Omega^2-z^2}\right).\tag{19}$$

Differences of the data eliminate $a$:

$$\Delta_{jk}\equiv\frac{\alpha_j-\alpha_k}{\xi_k^2-\xi_j^2}=\frac{g}{(\Omega^2+\xi_j^2)(\Omega^2+\xi_k^2)}.$$

The first three values then fix

$$\Omega^2=\frac{\Delta_{23}\xi_3^2-\Delta_{12}\xi_1^2}{\Delta_{12}-\Delta_{23}},\qquad g=\Delta_{12}(\Omega^2+\xi_1^2)(\Omega^2+\xi_2^2),\qquad a=\alpha_1-\frac{g}{\Omega^2+\xi_1^2}.$$

This gives $\Omega$ = 0.4061, $g$ = 0.7072 and $a$ = 0.2038. All three are positive, so (19) is Herglotz. The term $az$ adds a matrix of rank one to $P$ and the pole pair one of rank two, so the four-node matrix is singular. At the fourth node $a+g/(\Omega^2+\xi_4^2)$ = 1.5606, which is $\alpha_+$.

Hence (19) is the unique solution at the upper limit. It has no continuum and a single line, which lies between the hydrogen lines $\omega_2=3/8$ and $\omega_3=4/9$.

(c) The altered value is 1.5794, above $\alpha_+$. The sequence $\alpha_j$ still decreases and $\xi_j^2\alpha_j$ still increases, so every pair of nodes passes (18). The full matrix (17), however, has the negative eigenvalue −8.91 × 10⁻⁵. No Herglotz function passes through the altered data, and hence no polarisability of the form (15).

## Problem 11. Continuation towards the first line

From the four unaltered hydrogen values, bound $f(z)=z\alpha(z)$ at $z=\omega_2+i\eta$ for $\eta$ = 0.3, 0.1 and 0.01. Compare with the value $f_{\mathrm H}$ computed from the full spectrum.

**Solution.** Insert the four $\gamma_m$ of Problem 9 in (11) and evaluate (14). The value $f_{\mathrm H}$ follows from (15) at complex $z$.

| $\eta$ | $\operatorname{Re}f_c$ | $\operatorname{Im}f_c$ | $\rho$ | $\operatorname{Re}f_{\mathrm H}$ | $\operatorname{Im}f_{\mathrm H}$ | $\lvert f_{\mathrm H}-f_c\rvert/\rho$ |
|---|---|---|---|---|---|---|
| 0.3 | -0.1494 | 1.4198 | 0.0383 | -0.1349 | 1.3968 | 0.710 |
| 0.1 | 0.785 | 2.731 | 0.533 | 0.390 | 2.825 | 0.762 |
| 0.01 | 2.22 | 12.09 | 11.6 | 1.04 | 20.96 | 0.770 |

The last column is below 1 in each row: the hydrogen value lies inside the disc. The polarisability itself lies in the disc with centre $f_c/z$ and radius $\rho/|z|$. Relative to $|\alpha(z)|$, this radius is 2.7 % at $\eta$ = 0.3 and grows to 55 % at $\eta$ = 0.01.

By Problem 7 the radius diverges as $\eta\to0$, and for any chosen real frequency some solution has a pole there. The four Matsubara values and the Herglotz property thus confine the polarisability of hydrogen to a finite disc at every point of $\mathbb H$, but they do not fix the positions of its lines.